# The g-sum rule and its verification for p⁵s, J = 1: verification in Python

```python
"""
g-sum rule: for all levels of given J > 0 in a configuration, the sum of Lande
factors g is the same for every rotationally invariant Hamiltonian H.
Definition: <J M| Lz + gs Sz |J M> = g M.  For p^5 s, J = 1, gs = 2: sum = 5/2.
K    : exchange integral between the s orbital and any p orbital (hartree)
zeta : spin-orbit constant of the p shell (hartree)
B    : magnetic field in atomic units; field energy = (B/2)(Lz + gs Sz)
States are Slater determinants of m_l, m_s spin orbitals.
"""
from itertools import combinations, product
import numpy as np
from scipy.linalg import null_space
from scipy.constants import physical_constants

SHELLS = {"s": 0, "p": 1, "d": 2}
ORBITALS = [(name, l, m, ms) for name, l in SHELLS.items()
            for m in range(-l, l + 1) for ms in (-0.5, 0.5)]
N_ORB = len(ORBITALS)


def one_electron(rule):
    """Matrix over spin orbitals from a function of (bra, ket)."""
    return np.array([[rule(a, b) for b in ORBITALS] for a in ORBITALS], float)


lz1 = one_electron(lambda a, b: a[2] if a == b else 0)
sz1 = one_electron(lambda a, b: a[3] if a == b else 0)
lp1 = one_electron(lambda a, b: np.sqrt(b[1] * (b[1] + 1) - b[2] * (b[2] + 1))
                   if (a[0], a[2], a[3]) == (b[0], b[2] + 1, b[3]) else 0)
sp1 = one_electron(lambda a, b: 1 if (a[0], a[2], a[3]) == (b[0], b[2], b[3] + 1)
                   else 0)
ls1 = lz1 @ sz1 + 0.5 * (lp1 @ sp1.T + lp1.T @ sp1)


def spin_flip(shell, bra_spin, ket_spin):
    """Sum over m of a+(m, bra_spin) a(m, ket_spin) in one shell."""
    return one_electron(lambda a, b: 1 if a[0] == b[0] == shell and a[2] == b[2]
                        and a[3] == bra_spin and b[3] == ket_spin else 0)


class Space:
    """All determinants of one or several configurations."""

    def __init__(self, *configurations):
        self.dets = []
        for conf in configurations:
            parts = [combinations([i for i in range(N_ORB)
                                   if ORBITALS[i][0] == name], n)
                     for name, n in conf.items()]
            self.dets += [tuple(sorted(sum(c, ()))) for c in product(*parts)]
        self.index = {d: i for i, d in enumerate(self.dets)}
        self.Lz, self.Sz = self.lift(lz1), self.lift(sz1)
        self.Jz = self.Lz + self.Sz
        self.Jp = self.lift(lp1 + sp1)
        self.J2 = self.Jp.T @ self.Jp + self.Jz @ self.Jz + self.Jz
        self.M = np.diag(self.Jz)

    def lift(self, op):
        """Many-electron matrix of a sum of one-electron operators."""
        out = np.zeros((len(self.dets),) * 2)
        for col, det in enumerate(self.dets):
            for q in det:
                rest = [r for r in det if r != q]
                for p in np.nonzero(op[:, q])[0]:
                    new = tuple(sorted(rest + [int(p)]))
                    if p in rest or new not in self.index:
                        continue
                    jumps = sum(min(p, q) < r < max(p, q) for r in rest)
                    out[self.index[new], col] += (-1) ** jumps * op[p, q]
        return out

    def levels(self, H, J, M=None, gs=2.0):
        """Energies, g factors and the matrix of (Lz + gs Sz)/M for given J."""
        M = J if M is None else M
        rows = np.flatnonzero(np.isclose(self.M, M))
        cut = np.ix_(rows, rows)
        # J2 commutes with H and separates levels of different J
        _, vec = np.linalg.eigh(H[cut] + self.J2[cut])
        j2 = np.einsum("ia,ij,ja->a", vec, self.J2[cut], vec)
        vec = vec[:, np.isclose(j2, J * (J + 1), atol=1e-6)]
        energy = np.diag(vec.T @ H[cut] @ vec)
        order = np.argsort(energy)
        vec, energy = vec[:, order], energy[order]
        G = vec.T @ (self.Lz + gs * self.Sz)[cut] @ vec / M
        return energy, np.diag(G), G

    def counted_sum(self, J, gs=2.0):
        """Sum of g for given J from determinant counting alone."""
        value = np.diag(self.Lz + gs * self.Sz)
        T = lambda M: value[np.isclose(self.M, M)].sum()
        return T(J) / J - T(J + 1) / (J + 1)

    def random_scalar(self, rng):
        """Random real symmetric operator that commutes with J."""
        H = np.zeros_like(self.Jz)
        J = self.M.max()
        while J >= 0:
            rows = np.flatnonzero(np.isclose(self.M, J))
            top = null_space(self.Jp[:, rows], rcond=1e-10)
            W = np.zeros((len(self.dets), top.shape[1]))
            W[rows] = top
            h = rng.normal(size=(top.shape[1],) * 2)
            h, M = (h + h.T) / 2, J
            while M >= -J:
                H += W @ h @ W.T
                if M > -J:
                    W = self.Jp.T @ W / np.sqrt(J * (J + 1) - M * (M - 1))
                M -= 1
            J -= 1
        return H


def lande(L, S, J, gs=2.0):
    return 1 + (gs - 1) * (J*(J+1) + S*(S+1) - L*(L+1)) / (2*J*(J+1))


def pair_g(J, j1, g1, j2, g2):
    x, a, b = J * (J + 1), j1 * (j1 + 1), j2 * (j2 + 1)
    return (g1 * (x + a - b) + g2 * (x + b - a)) / (2 * x)


# ---------- p^5 s with exchange and spin-orbit interaction ----------
p5s = Space({"p": 5, "s": 1})
exchange = -sum(p5s.lift(spin_flip("p", a, b)) @ p5s.lift(spin_flip("s", b, a))
                for a in (-0.5, 0.5) for b in (-0.5, 0.5))
spin_orbit = p5s.lift(ls1)
K, zeta = 0.003, 0.004
H = K * exchange + zeta * spin_orbit
assert np.allclose(H @ p5s.Jp, p5s.Jp @ H, atol=1e-13)
print("determinants in p^5 s:", len(p5s.dets))
V = p5s.Lz + 2 * p5s.Sz
for M in (1, 2):
    print(f"T({M}), sum of M_L + 2 M_S at M = {M}: "
          f"{np.diag(V)[np.isclose(p5s.M, M)].sum():.4f}")
print(f"J=1 sum of g from counting: {p5s.counted_sum(1):.6f}")

# LS limit and jj limit
_, g_ls, G_ls = p5s.levels(K * exchange, 1)
_, g_jj, G_jj = p5s.levels(zeta * spin_orbit, 1)
g_core = {j: lande(1, 0.5, j) for j in (0.5, 1.5)}
assert np.allclose(g_ls, [lande(1, 1, 1), lande(1, 0, 1)], atol=1e-9)
assert np.allclose(g_jj, [pair_g(1, 1.5, g_core[1.5], 0.5, 2),
                          pair_g(1, 0.5, g_core[0.5], 0.5, 2)], atol=1e-9)
assert abs(G_ls[0, 1]) < 1e-9
assert abs(abs(G_jj[0, 1]) - 1 / (3 * np.sqrt(2))) < 1e-9
print(f"core g: 2P3/2 {g_core[1.5]:.6f}, 2P1/2 {g_core[0.5]:.6f}")
print(f"LS: g(3P1) {g_ls[0]:.6f}, g(1P1) {g_ls[1]:.6f}, sum {g_ls.sum():.6f}")
print(f"jj: g(3/2,1/2) {g_jj[0]:.6f}, g(1/2,1/2) {g_jj[1]:.6f}, "
      f"sum {g_jj.sum():.6f}")
print(f"jj off-diagonal element of G, magnitude: {abs(G_jj[0, 1]):.6f}")


# intermediate coupling: determinants against the closed formulas
def closed_form(K, zeta):
    R = np.hypot(K - zeta / 4, zeta / np.sqrt(2))
    w = 0.5 * (1 + (K - zeta / 4) / R)
    return R, w, np.array([zeta/4 - R, zeta/4 + R]), np.array([1 + w/2, 1.5 - w/2])


energy, g, _ = p5s.levels(H, 1)
energy = energy + 2 * K          # zero midway between 3P and 1P without spin-orbit
R, w, energy_formula, g_formula = closed_form(K, zeta)
assert np.allclose(energy, energy_formula, atol=1e-11)
assert np.allclose(g, g_formula, atol=1e-8)
E2, g2, _ = p5s.levels(H, 2)
_, g2_other, _ = p5s.levels(H, 2, M=1)
assert abs(E2[0] + 2 * K - (-K - zeta / 2)) < 1e-11
assert abs(g2[0] - 1.5) < 1e-9 and abs(g2_other[0] - g2[0]) < 1e-9
print(f"K = {K:.4f} hartree, zeta = {zeta:.4f} hartree")
print(f"R = {R:.6f} hartree, triplet weight w of lower J=1 level = {w:.6f}")
print(f"J=2 energy: {E2[0] + 2*K:.6f} hartree, g = {g2[0]:.6f}")
for name, e, gv in zip(("lower", "upper"), energy, g):
    print(f"{name} J=1 level: energy {e:.6f} hartree, g = {gv:.6f}")
print(f"sum of the two J=1 factors: {g.sum():.6f}")
assert abs(g.sum() - p5s.counted_sum(1)) < 1e-9

# field slopes in the M = 1 block: states ordered J=2, lower J=1, upper J=1
rows = np.flatnonzero(np.isclose(p5s.M, 1))
block = np.ix_(rows, rows)


def slopes(B, step=1e-6):
    e = [np.linalg.eigvalsh((H + b / 2 * V)[block]) for b in (B + step, B - step)]
    return 2 * (e[0] - e[1]) / (2 * step)


weak, B_strong = slopes(0.0), 2 * K
strong = slopes(B_strong)
assert np.allclose(weak, [g2[0], g[0], g[1]], atol=1e-6)
assert abs(strong[1:].sum() - 2.5) > 0.05
assert abs(strong.sum() - weak.sum()) < 1e-6
print(f"weak-field slopes 2 dE/dB, J=1: {weak[1]:.6f}, {weak[2]:.6f}")
print(f"strong field B = {B_strong:.4f} a.u.: J=1 branch slopes sum "
      f"{strong[1:].sum():.4f}, whole M=1 block {strong.sum():.4f}")

# scan from LS to jj coupling
print("zeta/K   g lower   g upper   sum")
for ratio in (0.1, 1.0, 4.0, 10.0, 100.0):
    _, gr, _ = p5s.levels(K * exchange + ratio * K * spin_orbit, 1)
    assert np.allclose(gr, closed_form(K, ratio * K)[3], atol=1e-8)
    assert abs(gr.sum() - 2.5) < 1e-9
    if ratio == 4.0:
        assert abs(gr[0] - gr[1]) < 1e-8
    print(f"{ratio:6.1f}   {gr[0]:.6f}  {gr[1]:.6f}  {gr.sum():.6f}")

# the measured spin factor in place of 2
gs = abs(physical_constants["electron g factor"][0])
_, g_real, _ = p5s.levels(H, 1, gs=gs)
assert abs(g_real.sum() - (3 + gs) / 2) < 1e-9
print(f"with gs = {gs:.6f}: J=1 sum = {g_real.sum():.6f}")

# ---------- p^2 s with random rotationally invariant Hamiltonians ----------
# A single draw may by chance couple two levels weakly, so the change of
# individual factors is judged over all draws; the sum must hold in each draw.
N_DRAWS = 20
rng = np.random.default_rng(7)
p2s = Space({"p": 2, "s": 1})
draws = [p2s.random_scalar(rng) for _ in range(N_DRAWS)]
for H_random in draws:
    assert np.allclose(H_random @ p2s.Jp, p2s.Jp @ H_random, atol=1e-10)
print(f"random Hamiltonians per test: {N_DRAWS}")
terms = [(1, 1.5), (1, 0.5), (2, 0.5), (0, 0.5)]      # 4P, 2P, 2D, 2S
for J in (0.5, 1.5, 2.5):
    ls_list = [lande(L, S, J) for L, S in terms if abs(L - S) <= J <= L + S]
    sums, changes = [], []
    for H_random in draws:
        _, gr, _ = p2s.levels(H_random, J)
        assert len(gr) == len(ls_list)
        assert abs(gr.sum() - sum(ls_list)) < 1e-8
        assert abs(gr.sum() - p2s.counted_sum(J)) < 1e-8
        M = 0.5
        while M <= J:
            assert np.allclose(p2s.levels(H_random, J, M=M)[1], gr, atol=1e-8)
            M += 1
        sums.append(gr.sum())
        changes.append(np.max(np.abs(np.sort(gr) - np.sort(ls_list))))
    assert max(changes) > 0.05
    print(f"p^2 s, J={J}: {len(ls_list)} levels, LS sum {sum(ls_list):.6f}, "
          f"random-H sums {min(sums):.6f} to {max(sums):.6f}")
    print(f"   largest change of a single g from its LS value: {max(changes):.4f}")

# ---------- mixing of p^5 s with p^5 d ----------
mixed = Space({"p": 5, "s": 1}, {"p": 5, "d": 1})
in_d = mixed.lift(one_electron(lambda a, b: 1 if a == b and a[0] == "d" else 0))
ls_all = [lande(1, 1, 1), lande(1, 0, 1),
          lande(1, 1, 1), lande(1, 0, 1), lande(2, 1, 1)]
full, lowest_two = [], []
for _ in range(N_DRAWS):
    H_mixed = in_d + 0.2 * mixed.random_scalar(rng)
    _, gm, _ = mixed.levels(H_mixed, 1)
    assert len(gm) == len(ls_all)
    assert abs(gm.sum() - sum(ls_all)) < 1e-8
    full.append(gm.sum())
    lowest_two.append(gm[:2].sum())
assert np.max(np.abs(np.array(lowest_two) - 2.5)) > 0.01
print(f"p^5 s + p^5 d mixed, J=1: all {len(ls_all)} levels sum "
      f"{min(full):.6f} to {max(full):.6f}")
print(f"   two lowest levels alone: sum {min(lowest_two):.4f} "
      f"to {max(lowest_two):.4f}")

print("all tests passed")
```

It prints:

```
determinants in p^5 s: 12
T(1), sum of M_L + 2 M_S at M = 1: 4.0000
T(2), sum of M_L + 2 M_S at M = 2: 3.0000
J=1 sum of g from counting: 2.500000
core g: 2P3/2 1.333333, 2P1/2 0.666667
LS: g(3P1) 1.500000, g(1P1) 1.000000, sum 2.500000
jj: g(3/2,1/2) 1.166667, g(1/2,1/2) 1.333333, sum 2.500000
jj off-diagonal element of G, magnitude: 0.235702
K = 0.0030 hartree, zeta = 0.0040 hartree
R = 0.003464 hartree, triplet weight w of lower J=1 level = 0.788675
J=2 energy: -0.005000 hartree, g = 1.500000
lower J=1 level: energy -0.002464 hartree, g = 1.394338
upper J=1 level: energy 0.004464 hartree, g = 1.105662
sum of the two J=1 factors: 2.500000
weak-field slopes 2 dE/dB, J=1: 1.394338, 1.105662
strong field B = 0.0060 a.u.: J=1 branch slopes sum 2.8640, whole M=1 block 4.0000
zeta/K   g lower   g upper   sum
   0.1   1.499345  1.000655  2.500000
   1.0   1.431902  1.068098  2.500000
   4.0   1.250000  1.250000  2.500000
  10.0   1.198121  1.301879  2.500000
 100.0   1.169649  1.330351  2.500000
with gs = 2.002319: J=1 sum = 2.501160
random Hamiltonians per test: 20
p^2 s, J=0.5: 3 levels, LS sum 5.333333, random-H sums 5.333333 to 5.333333
   largest change of a single g from its LS value: 0.9746
p^2 s, J=1.5: 3 levels, LS sum 3.866667, random-H sums 3.866667 to 3.866667
   largest change of a single g from its LS value: 0.4452
p^2 s, J=2.5: 2 levels, LS sum 2.800000, random-H sums 2.800000 to 2.800000
   largest change of a single g from its LS value: 0.1502
p^5 s + p^5 d mixed, J=1: all 5 levels sum 5.500000 to 5.500000
   two lowest levels alone: sum 2.1217 to 2.5521
all tests passed
```
